**Equal mean energy, different ionization rates**

The program compares Maxwell and Druyvesteyn electron energy distributions with the same mean energy W. The rate coefficient k is the average of σv, where σ is a model ionization cross section with threshold I and v is the electron speed. Closed forms for the means, the fractions above threshold and the rate coefficients are asserted against quadrature over the speed distribution. For I = 16 eV and W = 5 eV, the output gives a Maxwell rate 25 times the Druyvesteyn rate. The program also asserts a lower bound on this ratio for several different cross sections, and a narrow window just above threshold comes within one per cent of it. The bound guarantees a factor of ten when I/W exceeds 3.57. The ordering is not universal: the two rates are equal near W = 14.9 eV, and the ratio is 0.87 at W = 32 eV.

## Verification by program

```python
# Result under test: two electron energy distributions with the same mean
# energy can have ionization rate coefficients k = <sigma v> that differ by
# more than a factor of ten.
# Maxwell:      F(e) ~ sqrt(e) exp(-e/T),       T = 2 W / 3
# Druyvesteyn:  F(e) ~ sqrt(e) exp(-(e/E)^2),   E = W / b
# with W the mean energy and b = Gamma(5/4)/Gamma(3/4).
# Model cross section: sigma = sigma0 (I/e)(1 - I/e) above the threshold I.
# Energies are in eV inside the program; k is in m^3/s.
# Closed forms are compared with quadrature over the 3D speed distribution.
import numpy as np
from scipy.constants import e as charge, m_e
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, gammaincc, exp1, erfc

threshold = 16.0          # eV
peak_sigma = 3.0e-20      # m^2
sigma0 = 4 * peak_sigma   # m^2
gas_density = 1.0e21      # m^-3
mean_energy = 5.0         # eV
unit_speed = np.sqrt(2 * charge / m_e)   # speed of a 1 eV electron, m/s
b = gamma(1.25) / gamma(0.75)
MAXWELL, DRUYVESTEYN = 1, 2              # power of energy in the exponent


def scale_energy(shape, mean):
    return 2 * mean / 3 if shape == MAXWELL else mean / b


def integrate(function, low, high):
    return quad(function, low, high, epsabs=0, epsrel=1e-10, limit=300)[0]


def speed_average(quantity, shape, mean, low=0.0, high=None):
    """Average over speeds; s is speed in units of unit_speed, energy s^2."""
    scale = scale_energy(shape, mean)
    cutoff = scale * 60 ** (1 / shape)
    top = cutoff if high is None else high

    def weight(s):
        return s * s * np.exp(-(s * s / scale) ** shape)

    norm = integrate(weight, 0, np.sqrt(cutoff))
    part = integrate(lambda s: weight(s) * quantity(s * s),
                     np.sqrt(low), np.sqrt(top))
    return part / norm


def sigma_v(energy):
    sigma = sigma0 * threshold / energy * (1 - threshold / energy)
    return sigma * unit_speed * np.sqrt(energy)


def rate_quadrature(shape, mean):
    return speed_average(sigma_v, shape, mean, low=threshold)


def rate_formula(shape, mean):
    scale = scale_energy(shape, mean)
    y = threshold / scale
    if shape == MAXWELL:
        speed = np.sqrt(8 * scale * charge / (np.pi * m_e))
        return sigma0 * speed * y * (np.exp(-y) - y * exp1(y))
    speed = np.sqrt(2 * scale * charge / m_e)
    bracket = np.sqrt(np.pi) * erfc(y) - y * exp1(y * y)
    return sigma0 * speed * y / gamma(0.75) * bracket


def tail_formula(shape, mean):
    y = threshold / scale_energy(shape, mean)
    if shape == MAXWELL:
        return erfc(np.sqrt(y)) + 2 * np.sqrt(y / np.pi) * np.exp(-y)
    return gammaincc(0.75, y * y)


def density(energy, shape, mean):
    """Energy probability density, normalized numerically, 1/eV."""
    scale = scale_energy(shape, mean)
    top = np.sqrt(scale * 60 ** (1 / shape))
    norm = integrate(lambda s: 2 * s * s * np.exp(-(s * s / scale) ** shape),
                     0, top)
    return np.sqrt(energy) * np.exp(-(energy / scale) ** shape) / norm


prefactor = 1.5 ** 1.5 * gamma(0.75) / (np.sqrt(np.pi) * b ** 1.5)


def density_ratio(x):
    """Maxwell over Druyvesteyn density at energy x times the mean."""
    return prefactor * np.exp(b * b * x * x - 1.5 * x)


def rate_ratio(mean):
    return rate_formula(MAXWELL, mean) / rate_formula(DRUYVESTEYN, mean)


# Means, tail fractions and rates against quadrature
table_means = [3.0, 4.0, 5.0, 6.0, 8.0]
for mean in table_means + [2 * threshold]:
    for shape in (MAXWELL, DRUYVESTEYN):
        found_mean = speed_average(lambda en: en, shape, mean)
        assert abs(found_mean / mean - 1) < 1e-8
        tail = speed_average(lambda en: 1.0, shape, mean, low=threshold)
        assert abs(tail / tail_formula(shape, mean) - 1) < 1e-7
        k_numeric = rate_quadrature(shape, mean)
        assert abs(k_numeric / rate_formula(shape, mean) - 1) < 1e-7

# Density ratio, its crossings with one, and its monotonic range
energies = np.linspace(0.5, 25, 200)
numeric_ratio = (density(energies, MAXWELL, mean_energy)
                 / density(energies, DRUYVESTEYN, mean_energy))
assert np.allclose(numeric_ratio, density_ratio(energies / mean_energy),
                   rtol=1e-7)
x_minimum = 3 / (4 * b * b)
rising = energies > x_minimum * mean_energy
assert np.all(np.diff(numeric_ratio[rising]) > 0)
assert np.all(np.diff(numeric_ratio[~rising]) < 0)
root = np.sqrt(2.25 - 4 * b * b * np.log(prefactor))
crossings = [(1.5 - root) / (2 * b * b), (1.5 + root) / (2 * b * b)]


def density_difference(energy):
    return (density(energy, MAXWELL, mean_energy)
            - density(energy, DRUYVESTEYN, mean_energy))


middle = x_minimum * mean_energy
found = [brentq(density_difference, 0.1, middle),
         brentq(density_difference, middle, 25)]
assert np.allclose(found, np.array(crossings) * mean_energy, rtol=1e-7)
x_ten = (1.5 + np.sqrt(2.25 + 4 * b * b * np.log(10 / prefactor))) / (2 * b * b)
mean_ten = threshold / x_ten
ratio_at_ten = (density(threshold, MAXWELL, mean_ten)
                / density(threshold, DRUYVESTEYN, mean_ten))
assert abs(ratio_at_ten - 10) < 1e-6

# Lower bound on the rate ratio for other cross sections
other_ratios = {}
for mean in (4.0, 5.0):
    bound = density_ratio(threshold / mean)
    cases = {
        "step": (lambda en: np.sqrt(en), None),
        "linear rise": (lambda en: (en - threshold) * np.sqrt(en), None),
        "narrow window": (lambda en: np.sqrt(en), threshold + 0.01),
    }
    for name, (quantity, high) in cases.items():
        pair = [speed_average(quantity, shape, mean, threshold, high)
                for shape in (MAXWELL, DRUYVESTEYN)]
        other_ratios[name, mean] = pair[0] / pair[1]
        assert pair[0] / pair[1] > bound
    assert other_ratios["narrow window", mean] / bound < 1.01
for mean in table_means:
    assert rate_ratio(mean) > density_ratio(threshold / mean)

# Main claim, by quadrature alone
k_m = rate_quadrature(MAXWELL, mean_energy)
k_d = rate_quadrature(DRUYVESTEYN, mean_energy)
assert k_m / k_d > 10

# Equal rates, reversal, and the mean energy that restores the Maxwell rate
mean_equal = brentq(lambda w: rate_ratio(w) - 1, 8, 24)
for factor, sign in ((0.95, 1), (1.05, -1)):
    w = factor * mean_equal
    difference = rate_quadrature(MAXWELL, w) - rate_quadrature(DRUYVESTEYN, w)
    assert sign * difference > 0
high_mean = 2 * threshold
reversed_ratio = (rate_quadrature(MAXWELL, high_mean)
                  / rate_quadrature(DRUYVESTEYN, high_mean))
assert reversed_ratio < 1
mean_match = brentq(lambda w: rate_formula(DRUYVESTEYN, w) / k_m - 1, 5, 12)
assert abs(rate_quadrature(DRUYVESTEYN, mean_match) / k_m - 1) < 1e-7

T = scale_energy(MAXWELL, mean_energy)
E = scale_energy(DRUYVESTEYN, mean_energy)
tail_m = tail_formula(MAXWELL, mean_energy)
tail_d = tail_formula(DRUYVESTEYN, mean_energy)
print(f"threshold I = {threshold:.1f} eV, mean energy W = {mean_energy:.1f} eV")
print(f"peak cross section = {peak_sigma:.2e} m^2, sigma0 = {sigma0:.2e} m^2")
print(f"gas density = {gas_density:.2e} m^-3")
print(f"b = {b:.5f}, C = {prefactor:.5f} (dimensionless)")
print(f"Maxwell T = {T:.4f} eV, u = I/T = {threshold / T:.4f}")
print(f"Druyvesteyn E = {E:.4f} eV, w = I/E = {threshold / E:.4f}")
print(f"w^2 = {(threshold / E) ** 2:.4f}")
print(f"density crossings / W = {crossings[0]:.4f}, {crossings[1]:.4f}")
print(f"density crossings = {found[0]:.3f} eV, {found[1]:.3f} eV")
print(f"minimum of density ratio at {x_minimum:.4f} W = {middle:.3f} eV")
print(f"density ratio at threshold = {density_ratio(threshold / mean_energy):.3f}")
print(f"factor 10 guaranteed for I/W > {x_ten:.4f}, W < {mean_ten:.3f} eV")
print(f"fraction above threshold, Maxwell = {tail_m:.4e}")
print(f"fraction above threshold, Druyvesteyn = {tail_d:.4e}")
print(f"ratio of fractions = {tail_m / tail_d:.3f}")
print(f"mean sigma v above threshold, Maxwell = {k_m / tail_m:.4e} m^3/s")
print(f"mean sigma v above threshold, Druyvesteyn = {k_d / tail_d:.4e} m^3/s")
print(f"ratio of these means = {(k_m / tail_m) / (k_d / tail_d):.3f}")
print(f"k Maxwell = {k_m:.4e} m^3/s")
print(f"k Druyvesteyn = {k_d:.4e} m^3/s")
print(f"rate ratio Maxwell/Druyvesteyn = {k_m / k_d:.2f}")
print(f"ionization frequency, Maxwell = {gas_density * k_m:.4e} s^-1")
print(f"ionization frequency, Druyvesteyn = {gas_density * k_d:.4e} s^-1")
print("W (eV), k Maxwell (m^3/s), k Druyvesteyn (m^3/s), ratio, lower bound")
for mean in table_means:
    print(f"{mean:.1f}  {rate_formula(MAXWELL, mean):.3e}"
          f"  {rate_formula(DRUYVESTEYN, mean):.3e}"
          f"  {rate_ratio(mean):.2f}  {density_ratio(threshold / mean):.2f}")
for (name, mean), value in other_ratios.items():
    print(f"rate ratio, {name} cross section, W = {mean:.1f} eV: {value:.3f}")
print(f"equal rates at W = {mean_equal:.3f} eV = {mean_equal / threshold:.4f} I")
print(f"rate ratio at W = {high_mean:.1f} eV: {reversed_ratio:.4f}")
print(f"Druyvesteyn W matching the Maxwell rate = {mean_match:.3f} eV")
print("done: every assertion held")
```

Running it gives:

```
threshold I = 16.0 eV, mean energy W = 5.0 eV
peak cross section = 3.00e-20 m^2, sigma0 = 1.20e-19 m^2
gas density = 1.00e+21 m^-3
b = 0.73967, C = 1.99659 (dimensionless)
Maxwell T = 3.3333 eV, u = I/T = 4.8000
Druyvesteyn E = 6.7598 eV, w = I/E = 2.3669
w^2 = 5.6024
density crossings / W = 0.5864, 2.1553
density crossings = 2.932 eV, 10.777 eV
minimum of density ratio at 1.3708 W = 6.854 eV
density ratio at threshold = 4.454
factor 10 guaranteed for I/W > 3.5672, W < 4.485 eV
fraction above threshold, Maxwell = 2.2291e-02
fraction above threshold, Druyvesteyn = 1.8837e-03
ratio of fractions = 11.833
mean sigma v above threshold, Maxwell = 3.9636e-14 m^3/s
mean sigma v above threshold, Druyvesteyn = 1.8723e-14 m^3/s
ratio of these means = 2.117
k Maxwell = 8.8352e-16 m^3/s
k Druyvesteyn = 3.5269e-17 m^3/s
rate ratio Maxwell/Druyvesteyn = 25.05
ionization frequency, Maxwell = 8.8352e+05 s^-1
ionization frequency, Druyvesteyn = 3.5269e+04 s^-1
W (eV), k Maxwell (m^3/s), k Druyvesteyn (m^3/s), ratio, lower bound
3.0  3.102e-17  5.677e-22  54640.06  3841.74
4.0  2.504e-16  9.604e-19  260.74  31.35
5.0  8.835e-16  3.527e-17  25.05  4.45
6.0  2.055e-15  2.753e-16  7.46  1.79
8.0  5.921e-15  2.454e-15  2.41  0.89
rate ratio, step cross section, W = 4.0 eV: 106.722
rate ratio, linear rise cross section, W = 4.0 eV: 374.374
rate ratio, narrow window cross section, W = 4.0 eV: 31.462
rate ratio, step cross section, W = 5.0 eV: 12.564
rate ratio, linear rise cross section, W = 5.0 eV: 37.059
rate ratio, narrow window cross section, W = 5.0 eV: 4.463
equal rates at W = 14.901 eV = 0.9313 I
rate ratio at W = 32.0 eV: 0.8654
Druyvesteyn W matching the Maxwell rate = 6.875 eV
done: every assertion held
```
